\section{Intrinsic voltage gain of a MOSFET and its limits}

A transistor that drives an ideal current source delivers its intrinsic voltage gain. Two mechanisms set this gain in saturation: the drain shortens the channel, and it lowers the source barrier. The derivation below expresses the gain through the transconductance efficiency $g_m/I_D$, a barrier-lowering coefficient and a length-modulation voltage, and shows that barrier lowering places a ceiling on the gain which no choice of gate bias can lift.

\subsection{Premises and conventions}

The device is an n-channel MOSFET with source and body held at the same fixed potential. Voltages $V_{GS}$ and $V_{DS}$ are measured from the source, and the drain current $I_D>0$ flows into the drain. The following premises define the model.

\begin{enumerate}
\item The response is quasi-static, and the signal frequency is low enough that capacitive currents are left out. The drain current is then a function $I_D(V_{GS},V_{DS})$ of the instantaneous voltages.
\item The threshold voltage depends on the drain voltage and not on the gate voltage. Its slope defines the barrier-lowering coefficient
\begin{equation}
\sigma=-\frac{dV_T}{dV_{DS}}>0 .
\label{eq:sigma}
\end{equation}
\item The transistor is saturated. The drain acts on the current through $V_T$ and through the length $\Delta L(V_{DS})$ of the pinched-off region, and in no other way.
\item The current is inversely proportional to the remaining channel length $L-\Delta L>0$, and $\Delta L$ increases with $V_{DS}$ but does not depend on $V_{GS}$.
\end{enumerate}

With the overdrive $V_{ov}=V_{GS}-V_T(V_{DS})$, which may have either sign, these premises give
\begin{equation}
I_D=F(V_{ov})\,M(V_{DS}),\qquad M=\frac{L}{L-\Delta L(V_{DS})} .
\label{eq:current}
\end{equation}
Here $F$ is the current that a channel of the full length $L$ would carry at the same overdrive. It is positive and increases with $V_{ov}$.

\subsection{Gain as a ratio of two conductances}

The transconductance and the output conductance are
\begin{equation}
g_m=\left.\frac{\partial I_D}{\partial V_{GS}}\right|_{V_{DS}},\qquad
g_{ds}=\left.\frac{\partial I_D}{\partial V_{DS}}\right|_{V_{GS}} .
\label{eq:defs}
\end{equation}
For small changes $v_{gs}$ and $v_{ds}$ about the operating point, the change of drain current is
\begin{equation}
i_d=g_m v_{gs}+g_{ds}v_{ds} .
\label{eq:smallsignal}
\end{equation}
An ideal current source at the drain keeps the current constant, so $i_d=0$. Therefore
\begin{equation}
\frac{v_{ds}}{v_{gs}}=-\frac{g_m}{g_{ds}}=-A_0,\qquad A_0=\frac{g_m}{g_{ds}} .
\label{eq:A0}
\end{equation}
The quantity $A_0$ is the magnitude of the gain, and the minus sign states that the stage inverts. Geometrically, $-A_0$ is the slope $dV_{DS}/dV_{GS}$ of a contour of constant current.

If the load has a conductance $G_L>0$, it imposes $i_d=-G_Lv_{ds}$ instead. Equation~(\ref{eq:smallsignal}) then gives the magnitude $g_m/(g_{ds}+G_L)$, which is smaller than $A_0$. The intrinsic gain is thus the upper limit for loads of this kind.

\subsection{The two parts of the output conductance}

At fixed $V_{DS}$ the threshold is fixed, so $\partial V_{ov}/\partial V_{GS}=1$ and
\begin{equation}
g_m=F'(V_{ov})\,M .
\label{eq:gm}
\end{equation}
At fixed $V_{GS}$, equation~(\ref{eq:sigma}) gives $\partial V_{ov}/\partial V_{DS}=-dV_T/dV_{DS}=\sigma$. The product rule applied to equation~(\ref{eq:current}) yields
\begin{equation}
g_{ds}=\sigma F'(V_{ov})\,M+F(V_{ov})\,\frac{dM}{dV_{DS}} .
\label{eq:gdsraw}
\end{equation}
The first term is $\sigma g_m$. The second is $I_D$ times the logarithmic derivative of $M$. Define the length-modulation voltage $V_A$ by
\begin{equation}
\frac{1}{V_A}=\frac{1}{M}\frac{dM}{dV_{DS}}
=\frac{1}{L-\Delta L}\,\frac{d\Delta L}{dV_{DS}} .
\label{eq:VA}
\end{equation}
The last form follows because $\ln M=\ln L-\ln(L-\Delta L)$. By premise 4, $V_A$ is positive and depends on $V_{DS}$ but not on $V_{GS}$. The output conductance becomes
\begin{equation}
g_{ds}=\sigma g_m+\frac{I_D}{V_A} .
\label{eq:gds}
\end{equation}
Note that $V_A$ describes length modulation alone. It equals $I_D/g_{ds}$ when $\sigma=0$, and is larger than $I_D/g_{ds}$ when $\sigma>0$.

Division of equation~(\ref{eq:gds}) by $g_m$ gives the central result:
\begin{equation}
\frac{1}{A_0}=\sigma+\frac{I_D}{g_mV_A} .
\label{eq:central}
\end{equation}
The reciprocal gains of the two mechanisms add. Since the second term is positive,
\begin{equation}
A_0<\frac{1}{\sigma} .
\label{eq:ceiling}
\end{equation}

The ceiling has a direct interpretation. Suppose that $\Delta L$ were independent of $V_{DS}$. Constant current would then mean constant overdrive, so a gate step $v_{gs}$ would have to be cancelled by a threshold shift of the same size. The drain supplies this shift by moving through $v_{ds}=-v_{gs}/\sigma$, and the gain has magnitude $1/\sigma$. Length modulation adds a second path by which the drain can restore the current, so a smaller drain movement suffices.

\subsection{Transconductance efficiency from weak to strong inversion}

At fixed $V_{DS}$, the gate-bias dependence of equation~(\ref{eq:central}) enters through $g_m/I_D$. To evaluate it, a fifth premise specifies the function $F$:
\begin{equation}
F=I_S\,y^2,\qquad y=\ln\!\left(1+e^{x}\right),\qquad x=\frac{V_{ov}}{2nU_T},\qquad U_T=\frac{k_BT}{e} .
\label{eq:F}
\end{equation}
The slope factor $n$ and the current scale $I_S$ are constants, and $e$ in $U_T$ is the elementary charge. The function joins two familiar laws. For $x\to-\infty$, $y\to e^x$ and $F\to I_S\exp[V_{ov}/(nU_T)]$, the exponential law of weak inversion. For $x\to\infty$, $y\to x$ and $F\to I_S[V_{ov}/(2nU_T)]^2$, the square law of strong inversion.

Differentiation of $y$ gives
\begin{equation}
\frac{dy}{dx}=\frac{e^x}{1+e^x}=1-\frac{1}{1+e^x}=1-e^{-y} ,
\label{eq:dy}
\end{equation}
because $e^y=1+e^x$. The factor $M$ cancels in $g_m/I_D=F'/F$, and the chain rule leaves
\begin{equation}
\frac{g_m}{I_D}=\frac{2}{y}\,\frac{dy}{dx}\,\frac{1}{2nU_T}
=\frac{1}{nU_T}\,\frac{1-e^{-y}}{y} .
\label{eq:gmid}
\end{equation}

Two upper bounds follow. First, $1-e^{-y}<y$ for $y>0$, so $g_m/I_D<1/(nU_T)$. Second, for $V_{ov}>0$ we have $0<x<y$ and $1-e^{-y}<1$, so $(1-e^{-y})/y<1/x$ and $g_m/I_D<2/V_{ov}$. Each bound is approached in its own regime:
\begin{equation}
\frac{g_m}{I_D}\to
\begin{cases}
\dfrac{1}{nU_T}, & \text{weak inversion } (x\to-\infty),\\[2ex]
\dfrac{2}{V_{ov}}, & \text{strong inversion } (x\to\infty).
\end{cases}
\label{eq:limits}
\end{equation}
The arrow in the second line means that the ratio of the two sides tends to one.

\subsection{Gain limits}

\paragraph{Length modulation alone.} Setting $\sigma=0$ in equation~(\ref{eq:central}) gives $A_0=(g_m/I_D)V_A$, with the limiting forms
\begin{equation}
A_0\to\frac{V_A}{nU_T}\quad\text{(weak)},\qquad
A_0\to\frac{2V_A}{V_{ov}}\quad\text{(strong)} .
\label{eq:lengthonly}
\end{equation}

\paragraph{Both mechanisms.} Inserting equation~(\ref{eq:limits}) in equation~(\ref{eq:central}) gives
\begin{equation}
A_0\to\frac{1}{\sigma+nU_T/V_A}\quad\text{(weak)},\qquad
A_0\to\frac{1}{\sigma+V_{ov}/(2V_A)}\quad\text{(strong)} .
\label{eq:both}
\end{equation}

\paragraph{Direction of the bias dependence.} The derivative of the function in equation~(\ref{eq:gmid}) is
\begin{equation}
\frac{d}{dy}\,\frac{1-e^{-y}}{y}=\frac{(1+y)e^{-y}-1}{y^2}<0 ,
\label{eq:monotone}
\end{equation}
since $1+y<e^y$ for $y>0$. At fixed $V_{DS}$, where $\sigma$ and $V_A$ are fixed, lowering $V_{GS}$ lowers $y$, raises $g_m/I_D$ and raises the gain. The weak-inversion form in equation~(\ref{eq:both}) is therefore the least upper bound over gate bias, and it lies below $1/\sigma$:
\begin{equation}
A_0<\frac{1}{\sigma+nU_T/V_A}<\frac{1}{\sigma} .
\label{eq:chain}
\end{equation}

\paragraph{Which mechanism dominates.} The barrier-lowering term in equation~(\ref{eq:central}) is the larger one when
\begin{equation}
\frac{g_m}{I_D}>\frac{1}{\sigma V_A} .
\label{eq:dominance}
\end{equation}
Removing length modulation altogether, with $\sigma$ unchanged, would multiply the gain by
\begin{equation}
\frac{1/\sigma}{A_0}=1+\frac{I_D}{\sigma g_mV_A} .
\label{eq:benefit}
\end{equation}
This factor is below 2 whenever condition~(\ref{eq:dominance}) holds.

\subsection{Illustration: a planar 45 nm nMOS}

Consider a model transistor with channel length $L=45$~nm and $\sigma=0.12$ at $T=300$~K. The remaining parameters are assumed: slope factor $n=1.4$, overdrive $V_{ov}=0.2$~V, pinched-off length $\Delta L=5$~nm and slope $d\Delta L/dV_{DS}=10$~nm/V at the chosen saturated drain voltage.

Equation~(\ref{eq:VA}) gives
\begin{equation}
V_A=\frac{L-\Delta L}{d\Delta L/dV_{DS}}=4.00\ \mathrm{V} .
\end{equation}
The thermal voltage is $U_T=25.9$~mV, so $x=2.76$ and $y=2.82$. Equation~(\ref{eq:gmid}) then gives $g_m/I_D=9.20\ \mathrm{V}^{-1}$, below the square-law value $2/V_{ov}=10.0\ \mathrm{V}^{-1}$, as the second bound requires. The two terms of equation~(\ref{eq:central}) add up to
\begin{equation}
\frac{1}{A_0}=0.12+0.0272=0.147,\qquad A_0=6.80 .
\end{equation}
To first order, a gate rise of 1~mV at constant current lowers the drain voltage by 6.80~mV.

The weak-inversion limit at the same drain voltage uses the same $\sigma$ and $V_A$. The gains compare as follows.

\begin{center}
\begin{tabular}{lcc}
\hline
Gain & At the chosen overdrive & Weak-inversion limit\\
\hline
Length modulation alone & 36.8 & 111\\
Both mechanisms & 6.80 & 7.75\\
Barrier lowering alone & 8.33 & 8.33\\
\hline
\end{tabular}
\end{center}

The efficiency exceeds $1/(\sigma V_A)=2.08\ \mathrm{V}^{-1}$, so barrier lowering dominates at this bias. Equation~(\ref{eq:benefit}) shows that removing length modulation would multiply the gain by 1.23, which brings it to the ceiling of 8.33. Halving $\sigma$ at unchanged overdrive and $V_A$ would instead give
\begin{equation}
A_0=\frac{1}{\sigma/2+I_D/(g_mV_A)}=11.5 ,
\end{equation}
which is above that ceiling. In this model device, halving the barrier-lowering coefficient therefore raises the gain more than eliminating length modulation does.